**Trigonometric integrators and their resonance windows**

The program studies \(x_{n+1}-2\cos(h\Omega)x_n+x_{n-1}=h^2\psi\,g(\phi x_n)\), where \(h\) is the time step, \(\Omega\) the matrix of harmonic frequencies, \(g\) the soft force, and \(\psi\) and \(\phi\) the outer and inner filters. It asserts the underlying integral identity on an accurate nonlinear trajectory, Gautschi's exactness for a constant force, and second-order convergence for small steps. Finite-difference Jacobians confirm that, of the four main methods, Deuflhard's and the mollified impulse method are symplectic in the original positions and velocities at the tested point and the other two are not. Eigenvalues of the linear recursion are compared with the predicted windows for one mode and for a coupled slow and fast mode, with \(P=\psi\phi\) as the controlling product. In the worked model, with periods of 10 and 100 fs, the mollified impulse method keeps narrow sum resonances near 9.1 and 18.1 fs, while the outer sinc-squared filter shows no window between 1 and 21 fs. Nonlinear runs at 9.08 fs show large energy growth for the two symplectic methods and no rise above the initial energy, to the printed digits, for the other two. That last result excludes growth in these runs but does not establish accurate energy exchange between the modes.

## Numerical verification

```python
"""Trigonometric integrators for x'' = -Omega^2 x + g(x), g = -grad U.

Result under test: the recursion
    x_next - 2 cos(h Omega) x + x_prev = h^2 psi(h Omega) g(phi(h Omega) x)
is exact for g = 0, and its linear resonances near h*omega = k*pi are governed
by the product P = psi*phi.  For a single mode with a weak soft force of
curvature kappa, a simple zero of P leaves a window of instability, a double
zero leaves none, and a nonzero P leaves one only if kappa*P > 0 at odd k or
kappa*P < 0 at even k.  With two modes,
P < 0 also permits a sum resonance of the fast and the slow mode.
Symbols: h time step (fs), omega frequency (rad/fs), xi = h*omega,
psi outer filter, phi inner filter, q slow and y fast coordinate (in units of
a length l, mass-weighted), k_soft curvature of the soft potential (fs^-2).
"""
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

pi = np.pi


def sinc(z):
    return np.sinc(np.asarray(z, float) / pi)


def one(z):
    return np.ones_like(np.asarray(z, float))


def sinc_half_sq(z):
    return sinc(np.asarray(z, float) / 2) ** 2


def sinc_sq(z):
    return sinc(z) ** 2


FILTERS = {
    "Gautschi": (sinc_half_sq, one),
    "Deuflhard": (sinc, one),
    "mollified impulse": (sinc_sq, sinc),
    "outer sinc-squared": (sinc_sq, one),
    "Gautschi + inner sinc": (sinc_half_sq, sinc),
}
MAIN = list(FILTERS)[:4]

T_fast, T_slow = 10.0, 100.0
w_fast, w_slow = 2 * pi / T_fast, 2 * pi / T_slow
k_soft = w_slow ** 2
omega = np.array([0.0, w_fast])


def product(name, xi):
    psi, phi = FILTERS[name]
    return psi(xi) * phi(xi)


def force(x):
    f = -k_soft * np.sin(x[0] + x[1])
    return np.array([f, f])


def energy(x, v):
    return (0.5 * v @ v + 0.5 * (omega * x) @ (omega * x)
            + 2 * k_soft * np.sin((x[0] + x[1]) / 2) ** 2)


def run(name, h, x, v, steps):
    """Half kick, exact harmonic motion, half kick; returns end and top energy."""
    psi, phi = FILTERS[name]
    xi = h * omega
    kick = 0.5 * h * psi(xi) / sinc(xi)
    inner = phi(xi)
    c, s_over, s_times = np.cos(xi), h * sinc(xi), omega * np.sin(xi)
    top = energy(x, v)
    g = force(inner * x)
    for _ in range(steps):
        u = v + kick * g
        x, u = c * x + s_over * u, c * u - s_times * x
        g = force(inner * x)
        v = u + kick * g
        top = max(top, energy(x, v))
    return x, v, top


def log_growth(name, xi, h2K):
    """Largest growth exponent per step of the linear recursion, by eigenvalues."""
    psi, phi = FILTERS[name]
    n, d = xi.shape
    M = -psi(xi)[:, :, None] * h2K * phi(xi)[:, None, :]
    i = np.arange(d)
    M[:, i, i] += 2 * np.cos(xi)
    A = np.zeros((n, 2 * d, 2 * d))
    A[:, :d, :d] = M
    A[:, :d, d:] = -np.eye(d)
    A[:, d:, :d] = np.eye(d)
    return np.log(np.abs(np.linalg.eigvals(A)).max(axis=1))


print(f"fast period {T_fast:.1f} fs, omega = {w_fast:.5f} rad/fs")
print(f"soft period {T_slow:.1f} fs, k = {k_soft:.6f} fs^-2")

# Stability limit of the plain Verlet recursion for the fast mode
h_verlet = 2 / w_fast
for factor, stable in ((0.99, True), (1.01, False)):
    z = factor * h_verlet * w_fast
    assert (np.abs(np.roots([1, z * z - 2, 1])).max() < 1 + 1e-9) == stable
print(f"Verlet step limit for the fast mode alone: {h_verlet:.3f} fs")


# Integral identity on an accurate nonlinear trajectory
def rhs(t, s):
    return np.concatenate([s[2:], -omega ** 2 * s[:2] + force(s[:2])])


def accurate(t_end, s0):
    return solve_ivp(rhs, (0, t_end), s0, method="DOP853", rtol=1e-12,
                     atol=1e-13, dense_output=True)


start = np.array([0.8, 0.05, 0.01, 0.02])
h = 7.0
fwd, bwd = accurate(h, start), accurate(-h, start)
for j in range(2):
    def integrand(s, j=j):
        kernel = (h - s) * sinc(omega[j] * (h - s))
        return kernel * (force(fwd.sol(s)[:2])[j] + force(bwd.sol(-s)[:2])[j])
    left = (fwd.y[j, -1] + bwd.y[j, -1]
            - 2 * np.cos(h * omega[j]) * start[j])
    right = quad(integrand, 0, h, epsabs=1e-11, epsrel=1e-10)[0]
    assert abs(left - right) < 1e-8

# Constant force: Gautschi reproduces the exact motion even for a long step
h = 17.0
xi = h * w_fast
prev, now = 0.0, 1 - np.cos(xi)
for n in range(2, 51):
    prev, now = now, (2 * np.cos(xi) * now - prev
                      + h * h * float(sinc_half_sq(xi)) * w_fast ** 2)
    assert abs(now - (1 - np.cos(n * xi))) < 1e-9

# Mean displacement under constant force; 1000 steps make 980 whole periods
h = 9.8
xi = h * w_fast
print(f"constant force, h = {h:.1f} fs, xi/pi = {xi / pi:.3f}:")
mean = {}
for name in MAIN:
    push = h * h * float(FILTERS[name][0](xi)) * w_fast ** 2
    xs = [0.0, push / 2]
    while len(xs) < 1000:
        xs.append(2 * np.cos(xi) * xs[-1] - xs[-2] + push)
    mean[name] = np.mean(xs)
    print(f"  mean/true displacement, {name}: {mean[name]:.4f}")
assert abs(mean["Gautschi"] - 1) < 1e-6
assert abs(mean["Deuflhard"] / (xi / 2 / np.tan(xi / 2)) - 1) < 1e-6
for name in MAIN[2:]:
    assert abs(mean[name] - np.cos(xi / 2) ** 2) < 1e-6

# Second order for small steps
T = 40.0
ref = accurate(T, start).y[:2, -1]
print("error ratio on halving h from 0.2 to 0.1 fs:")
for name in FILTERS:
    err = [np.linalg.norm(run(name, T / n, start[:2], start[2:], n)[0] - ref)
           for n in (200, 400)]
    ratio = err[0] / err[1]
    assert 3.7 < ratio < 4.3
    if name in MAIN:
        print(f"  {name}: {ratio:.3f}")

# Symplecticity from a finite-difference Jacobian of one nonlinear step
J = np.block([[np.zeros((2, 2)), np.eye(2)], [-np.eye(2), np.zeros((2, 2))]])
print("symplectic defect of one step, h = 3 fs:")
for name in MAIN:
    cols = []
    for e in np.eye(4) * 1e-4:
        ends = []
        for s in (start + e, start - e):
            x, v, _ = run(name, 3.0, s[:2], s[2:], 1)
            ends.append(np.concatenate([x, v]))
        cols.append((ends[0] - ends[1]) / 2e-4)
    S = np.array(cols).T
    defect = np.abs(S.T @ J @ S - J).max()
    if name in ("Deuflhard", "mollified impulse"):
        assert defect < 1e-8
        print(f"  {name}: below 1e-8")
    else:
        assert defect > 1e-4
        print(f"  {name}: {defect:.2e}")

# One mode: exact window edges at a strong soft force, h^2*kappa = 2
xi = 1.0013 + 0.005 * np.arange(3800)
eta = 2.0
unstable = log_growth("Deuflhard", xi[:, None], eta * np.ones((1, 1))) > 1e-6
gap = np.ceil(xi / pi) * pi - xi
assert np.array_equal(unstable, gap < 2 * np.arctan(eta / (2 * xi)))
unstable = log_growth("Gautschi", xi[:, None], eta * np.ones((1, 1))) > 1e-6
gap = np.abs(xi % (2 * pi) - pi)
assert np.array_equal(unstable, gap < 2 * np.arctan(np.sqrt(eta) / xi))

# One mode: width and peak growth for a weak soft force, from P at k*pi or,
# where P vanishes there, from its slope
eta = 0.01
print(f"one mode, h^2*kappa = {eta}: window width in xi, peak exponent/step")
cases = [("Gautschi", 1), ("Gautschi", 2), ("Deuflhard", 1), ("Deuflhard", 2),
         ("Gautschi + inner sinc", 1), ("mollified impulse", 1),
         ("outer sinc-squared", 1)]
for name, k in cases:
    P0 = float(product(name, k * pi))
    P1 = float(product(name, k * pi + 1e-4) - product(name, k * pi - 1e-4)) / 2e-4
    if abs(P0) > 1e-12:
        peak = np.sqrt(eta * abs(P0))
        width = 2 * peak
    else:
        width = eta * abs(P1)
        peak = width / 2
    window_expected = abs(P0) > 1e-12 or abs(P1) > 1e-6
    reach = 1.5 * width if window_expected else 0.1
    grid = k * pi + np.linspace(-reach, reach, 6000)
    rate = log_growth(name, grid[:, None], eta * np.ones((1, 1)))
    found = np.sum(rate > 1e-6) * (grid[1] - grid[0])
    if window_expected:
        assert abs(found / width - 1) < 0.01 and abs(rate.max() / peak - 1) < 0.01
        print(f"  {name}, {k} pi: {found:.6f}, {rate.max():.6f}")
    else:
        assert found == 0
        print(f"  {name}, {k} pi: none")
# A soft force of opposite sign leaves Gautschi stable at pi
grid = pi + np.linspace(-0.1, 0.1, 6000)
assert log_growth("Gautschi", grid[:, None], -eta * np.ones((1, 1))).max() < 1e-6

# Slow and fast mode: eigenvalues against the closed stability conditions
steps = 1.0013 + 0.005 * np.arange(4000)
xi = steps * w_fast
rates = {}
for c, d in ((0.5 * k_soft, k_soft), (k_soft, k_soft)):
    K = np.array([[k_soft, c], [c, d]])
    for name in MAIN:
        rate = log_growth(name, np.stack([0 * xi, xi], axis=1),
                          steps[:, None, None] ** 2 * K)
        h2, P = steps ** 2, product(name, xi)
        D = 2 - h2 * k_soft - 2 * np.cos(xi) + h2 * d * P
        sum_res = (P < 0) & (np.abs(D) < 2 * h2 * abs(c) * np.sqrt(np.abs(P)))
        even = 2 * (1 - np.cos(xi)) + h2 * P * (d - c * c / k_soft) < 0
        odd_curv = d + h2 * c * c / (4 - h2 * k_soft)
        odd = 2 * (1 + np.cos(xi)) - h2 * P * odd_curv < 0
        assert np.array_equal(rate > 1e-6, sum_res | even | odd)
        rates[name] = rate      # the last pass is the worked model, c = d = k
assert rates["outer sinc-squared"].max() < 1e-6

print(f"worked model, windows (first-last unstable grid point) for h in {steps[0]:.1f} to {steps[-1]:.1f} fs:")
for name in MAIN:
    bad = np.concatenate([[0], (rates[name] > 1e-6).astype(int), [0]])
    first, last = np.where(np.diff(bad) == 1)[0], np.where(np.diff(bad) == -1)[0]
    for a, b in zip(first, last):
        print(f"  {name}: {steps[a]:.2f}-{steps[b - 1]:.2f} fs, "
              f"peak exponent {rates[name][a:b].max():.4f}/step")
    if len(first) == 0:
        print(f"  {name}: none")

# General stability bound for P = sinc^2 with many coupled modes
rng = np.random.default_rng(4)
xis = rng.uniform(0, 30, (2000, 5))
B = rng.normal(size=(2000, 5, 5))
Ks = B @ B.transpose(0, 2, 1)
Ks *= 3.99 / np.linalg.norm(Ks, ord=2, axis=(1, 2))[:, None, None]
assert log_growth("outer sinc-squared", xis, Ks).max() < 1e-6
assert log_growth("Deuflhard", xis, Ks).max() > 1e-3
h_bound = 2 / np.sqrt(2 * k_soft)
print(f"sinc-squared bound h^2*||K|| = 4 gives h = {h_bound:.2f} fs")

# Growth at the centre of the sum resonance just below 2 pi
K = k_soft * np.ones((2, 2))
print("sum resonance centre: h, exponent/step, leading formula:")
for name in ("Deuflhard", "mollified impulse"):
    def detuning(t, name=name):
        return (2 - t * t * k_soft - 2 * np.cos(t * w_fast)
                + t * t * k_soft * float(product(name, t * w_fast)))
    h_res = brentq(detuning, 8.5, 9.6)
    P = float(product(name, h_res * w_fast))
    theta = np.arccos(1 - h_res ** 2 * k_soft / 2)
    formula = h_res ** 2 * k_soft * np.sqrt(-P) / (2 * np.sin(theta))
    found = log_growth(name, np.array([[0, h_res * w_fast]]), h_res ** 2 * K)[0]
    assert abs(found / formula - 1) < 0.03   # leading order in the growth
    print(f"  {name}: {h_res:.4f} fs, {found:.5f}, {formula:.5f}")
print(f"inner filter phi = sinc(xi) there: {float(sinc(h_res * w_fast)):.4f}")

# Nonlinear runs at the resonance of the mollified impulse method
x0, v0 = np.array([0.01, 0.0]), np.zeros(2)
print(f"nonlinear run, q = {x0[0]} l, 4000 steps of {h_res:.4f} fs:")
for name in MAIN:
    gain = run(name, h_res, x0, v0, 4000)[2] / energy(x0, v0)
    print(f"  largest/initial energy, {name}: {gain:.4g}")
    if name == "Deuflhard":
        assert gain > 100
    elif name == "mollified impulse":
        assert gain > 10
    else:
        assert gain < 10

print("tests ok")
```

Output:

```
fast period 10.0 fs, omega = 0.62832 rad/fs
soft period 100.0 fs, k = 0.003948 fs^-2
Verlet step limit for the fast mode alone: 3.183 fs
constant force, h = 9.8 fs, xi/pi = 1.960:
  mean/true displacement, Gautschi: 1.0000
  mean/true displacement, Deuflhard: -48.9355
  mean/true displacement, mollified impulse: 0.9961
  mean/true displacement, outer sinc-squared: 0.9961
error ratio on halving h from 0.2 to 0.1 fs:
  Gautschi: 4.001
  Deuflhard: 4.001
  mollified impulse: 3.995
  outer sinc-squared: 3.997
symplectic defect of one step, h = 3 fs:
  Gautschi: 8.43e-03
  Deuflhard: below 1e-8
  mollified impulse: below 1e-8
  outer sinc-squared: 9.01e-03
one mode, h^2*kappa = 0.01: window width in xi, peak exponent/step
  Gautschi, 1 pi: 0.127409, 0.063664
  Gautschi, 2 pi: none
  Deuflhard, 1 pi: 0.003187, 0.001592
  Deuflhard, 2 pi: 0.001592, 0.000796
  Gautschi + inner sinc, 1 pi: 0.001292, 0.000645
  mollified impulse, 1 pi: none
  outer sinc-squared, 1 pi: none
worked model, windows (first-last unstable grid point) for h in 1.0 to 21.0 fs:
  Gautschi: 4.68-5.32 fs, peak exponent 0.2021/step
  Gautschi: 14.65-15.36 fs, peak exponent 0.2259/step
  Deuflhard: 4.95-5.00 fs, peak exponent 0.0160/step
  Deuflhard: 8.78-9.31 fs, peak exponent 0.0927/step
  Deuflhard: 14.81-15.00 fs, peak exponent 0.0599/step
  Deuflhard: 17.47-18.57 fs, peak exponent 0.1972/step
  mollified impulse: 9.06-9.10 fs, peak exponent 0.0088/step
  mollified impulse: 18.03-18.12 fs, peak exponent 0.0163/step
  outer sinc-squared: none
sinc-squared bound h^2*||K|| = 4 gives h = 22.51 fs
sum resonance centre: h, exponent/step, leading formula:
  Deuflhard: 9.0375 fs, 0.09263, 0.09370
  mollified impulse: 9.0789 fs, 0.00883, 0.00884
inner filter phi = sinc(xi) there: -0.0959
nonlinear run, q = 0.01 l, 4000 steps of 9.0789 fs:
  largest/initial energy, Gautschi: 1
  largest/initial energy, Deuflhard: 1.045e+06
  largest/initial energy, mollified impulse: 8.771e+04
  largest/initial energy, outer sinc-squared: 1
tests ok
```
